# Symmetric Bruggeman permittivity of a half-solid, half-void roughness layer

## 1. Definitions and conventions

A rough surface is replaced by a flat layer of thickness $d$ between vacuum and a smooth substrate. Half of the layer's volume is solid, with the relative permittivity $s$ of the substrate, and half is void, with permittivity 1. The unknown is the effective permittivity $e$, defined by $\langle D\rangle=e\langle E\rangle$, where the brackets are volume averages and $D$ is in units of the vacuum permittivity.

Fields vary as $\exp(-i\omega t)$, so an absorbing medium has a positive imaginary part. Data stored as $\epsilon_1-i\epsilon_2$ must be conjugated before use.

The derivation assumes that:

- the features are small against the wavelength, so that the local field obeys electrostatics;
- they are statistically isotropic, and each is treated as a sphere;
- the solid in them keeps its bulk permittivity;
- the surroundings of each feature may be replaced by a uniform medium.

The last assumption is the mean-field approximation. The result is therefore an estimate: two layers of equal composition but different geometry can have different permittivities.

## 2. Field in one grain

Place a sphere of radius $a$ and permittivity $\epsilon_i$ in a uniform medium of permittivity $e$, with applied field $E_0$ along the polar axis. The potential that is regular at the centre and tends to the applied one far away is

$$\Phi_{\rm in}=-E_i r\cos\theta,\qquad \Phi_{\rm out}=-\left(E_0r+\frac{B}{r^2}\right)\cos\theta .$$

Continuity of the potential and of the normal displacement at $r=a$ gives

$$E_i=E_0+\frac{B}{a^3},\qquad \epsilon_iE_i=e\left(E_0-\frac{2B}{a^3}\right).$$

Inserting $B/a^3=E_i-E_0$ in the second equation,

$$\epsilon_iE_i=3eE_0-2eE_i,\qquad E_i=\frac{3e}{\epsilon_i+2e}E_0. \tag{1}$$

## 3. The symmetric condition

Both solid and void grains are embedded in the same medium $e$. With volume fractions $f_i$, consistency requires the average field to be the applied field:

$$\sum_i f_i\frac{3e}{\epsilon_i+2e}=1. \tag{2}$$

The displacement then needs no second condition. Averaging the first form of (1) gives $\langle D\rangle=3eE_0-2eE_0=eE_0$, which is the definition of $e$. Moreover,

$$\frac{\epsilon_i-e}{\epsilon_i+2e}=1-\frac{3e}{\epsilon_i+2e},$$

so (2) is equivalent to

$$\sum_i f_i\frac{\epsilon_i-e}{\epsilon_i+2e}=0. \tag{3}$$

This is the Bruggeman condition: the dipole contributions of the grains, measured relative to the effective medium, cancel on average. The medium that takes the place of a host is the unknown mixture itself.

Let the second phase have permittivity $v$ and the solid have fraction $f$. Multiplying (3) by both denominators gives

$$f(s-e)(v+2e)+(1-f)(v-e)(s+2e)=0.$$

The two products are $sv+2se-ve-2e^2$ and $sv+2ve-se-2e^2$. Collecting powers of $e$,

$$2e^2-\left[(3f-1)s+(2-3f)v\right]e-sv=0. \tag{4}$$

Exchanging $s$ with $v$ and $f$ with $1-f$ leaves (4) unchanged. At $f=1/2$ the fractions are equal, so exchanging the materials alone suffices. For void, $v=1$, and

$$2e^2-\frac{s+1}{2}e-s=0,\qquad e=\frac{s+1\pm\sqrt{(s+1)^2+32s}}{8}. \tag{5}$$

## 4. Choosing the root

A passive layer needs ${\rm Im}\,e\ge0$. To see that this selects one root, rearrange (5) as

$$s(e+2)=e(4e-1). \tag{6}$$

If $e$ were real while ${\rm Im}\,s>0$, the imaginary part of (6) would require $e=-2$. The right side would then be 18 and the left side zero, a contradiction. Thus neither root can cross the real axis while $s$ moves in the upper half-plane.

It remains to count the roots at one place. At $s=1$ they are $1$ and $-1/2$. Differentiating (5),

$$\left(4e-\frac{s+1}{2}\right)\frac{de}{ds}=1+\frac e2,$$

so the slopes are $1/2$ and $-1/4$. A small positive imaginary part of $s$ moves the first root up and the second down. Hence there is exactly one passive root for every $s$ with ${\rm Im}\,s>0$.

For a direct formula, factor the discriminant:

$$(s+1)^2+32s=(s+17)^2-288=(s+17+12\sqrt2)(s+17-12\sqrt2).$$

When ${\rm Im}\,s>0$, both factors lie in the upper half-plane, where the principal square root is continuous and nonzero. Their product therefore stays on one branch. At $s=1$ it equals $6$, which gives $e=(2+6)/8=1$, the passive root. Hence

$$\boxed{e=\frac{s+1+\sqrt{s+17+12\sqrt2}\,\sqrt{s+17-12\sqrt2}}{8}} \tag{7}$$

with principal roots throughout.

The separate square roots matter for strongly metallic solids. At $s=-100+1.0i$, one principal square root of the whole discriminant gives $e=-2.2191-0.0027i$, which would amplify light. Equation (7) gives $-22.5309+0.2527i$. For real positive $s$ the product of the roots is $-s/2$, so (7) gives the one positive root.

## 5. Limits and comparison with a chosen host

A host-based estimate embeds the grains in a medium $h$ and equates their average dipole response to that of an equivalent sphere of permittivity $M$:

$$\frac{M-h}{M+2h}=\sum_i f_i\frac{\epsilon_i-h}{\epsilon_i+2h}.$$

Define $S=\sum_i f_i/(\epsilon_i+2h)$. The left side is $1-3h/(M+2h)$ and the right side is $1-3hS$, so

$$M(h)=\frac1S-2h. \tag{8}$$

For $h=1$, $S=(s+5)/[6(s+2)]$. For $h=s$, $S=(5s+1)/[6s(2s+1)]$. Substitution gives the two Maxwell Garnett values

$$M(1)=\frac{4s+2}{s+5},\qquad M(s)=\frac{s(2s+4)}{5s+1}. \tag{9}$$

They describe the same composition with opposite choices of host. The Bruggeman value is the self-consistent case $M(e)=e$, because (8) then becomes $S=1/(3e)$, which is (2).

For real $s>1$ the three values are ordered. With $q_i=1/(\epsilon_i+2h)$,

$$\frac{dM}{dh}=2\left[\frac{\langle q^2\rangle}{\langle q\rangle^2}-1\right]>0,$$

since the variance of $q$ is positive. The polynomial in (5) equals $3(1-s)/2<0$ at $e=1$ and $3s(s-1)/2>0$ at $e=s$, so $1<e<s$. Therefore $M(1)<e<M(s)$.

At weak contrast, put $s=1+\delta$ and $e=1+x$. Equation (5) becomes $6x+4x^2-3\delta-x\delta=0$. Solving by powers of $\delta$,

$$e=1+\frac{\delta}{2}-\frac{\delta^2}{12}+\frac{\delta^3}{24}+\cdots .$$

Expanding (9) gives the same first two corrections, but cubic coefficients $1/72$ for the void host and $5/72$ for the solid host. The choice of host thus first matters at third order.

At large $|s|$, the void-host value tends to 4, while (7) grows as $s/4$ and the solid-host value as $2s/5$. In the void-host picture the solid grains stay separated. In the symmetric picture at half filling the solid carries displacement through the whole layer. The permittivity of a layer whose solid has large $|s|$, such as a strongly metallic one, is consequently much more sensitive to real connectivity than that of a layer of weak contrast. The ellipsometric signal of a thin layer need not be: the factor $F$ of (10) below tends to $3s/4$ for both the void-host value and (7), and to $3s/5$ for the solid-host value.

## 6. What an ellipsometer sees

Ellipsometry measures $\rho=r_p/r_s=\tan\Psi\,e^{-i\Delta}$ in the present time convention; the exponential's base is not the permittivity. Here $r_p$ is the magnetic-field amplitude ratio and $r_s$ the electric-field one. Let $\varphi$ be the angle of incidence, $c=\cos\varphi$, $\sigma=\sin^2\varphi$ and $k_0=2\pi/\lambda$.

To cover columnar roughness as well, let the film have permittivity $\epsilon_\parallel$ in the plane and $\epsilon_\perp$ along the normal. For each polarization, Maxwell's equations for the tangential fields $u,w$ have the form

$$u'=ik_0Aw,\qquad w'=ik_0Bu,$$

where the prime is the derivative with depth. For $s$ polarization $A=1$, $B=\epsilon_\parallel-\sigma$. For $p$ polarization $A=\epsilon_\parallel$, $B=1-\sigma/\epsilon_\perp$. At the substrate $w/u=Y$, with $Y_s=\sqrt{s-\sigma}$ and $Y_p=\sqrt{s-\sigma}/s$.

Going from the bottom of the film to its top changes $u$ by $-ik_0dAw$ and $w$ by $-ik_0dBu$ to first order in $d$. The ratio at the top is therefore $Y+\delta Y$, with

$$\delta Y=ik_0d(AY^2-B).$$

Since $r=(c-Y)/(c+Y)$,

$$\delta\ln r=-\frac{2c\,\delta Y}{c^2-Y^2}=2ik_0dc\,\frac{B-AY^2}{c^2-Y^2}.$$

Moving the reference plane from substrate to film top adds the same phase to both polarizations, and this cancels in $\rho$.

For $s$ polarization, $c^2-Y_s^2=1-s$ and $B-AY_s^2=\epsilon_\parallel-s$, so

$$\delta\ln r_s=2ik_0dc\,\frac{s-\epsilon_\parallel}{s-1}.$$

For $p$ polarization,

$$c^2-Y_p^2=\frac{s^2c^2-s+\sigma}{s^2}=\frac{(s-1)(sc^2-\sigma)}{s^2},$$

where $c^2+\sigma=1$ was used. Thus

$$\delta\ln r_p=2ik_0dc\,\frac{s^2-s^2\sigma/\epsilon_\perp-\epsilon_\parallel(s-\sigma)}{(s-1)(sc^2-\sigma)}.$$

Bring the $s$ result to this denominator and subtract. Its numerator is

$$(s-\epsilon_\parallel)(s-s\sigma-\sigma)=s^2-s^2\sigma-s\sigma-\epsilon_\parallel s+\epsilon_\parallel s\sigma+\epsilon_\parallel\sigma.$$

The difference of numerators is $s\sigma F$, and

$$\delta\ln\rho=2ik_0dc\sigma\frac{sF}{(s-1)(sc^2-\sigma)},\quad F=s+1-\epsilon_\parallel-\frac{s}{\epsilon_\perp}. \tag{10}$$

For an isotropic film,

$$F=\frac{(e-1)(s-e)}{e},\qquad \frac{dF}{de}=-1+\frac{s}{e^2}.$$

For real $s>1$, $F$ has a maximum at $e=\sqrt s$. Near it, a large change of $e$ produces a small change of signal. The expansion fails when the film is not optically thin or when $sc^2-\sigma$ is small, near the substrate's Brewster condition.

## 7. Worked example: 5 nm of roughness on GaAs

Take $\lambda=633$ nm (1.959 eV), $\varphi=70^\circ$, $d=5.0$ nm and $s=15+1.5i$, a rough typical value for GaAs at this wavelength. The product of square roots in (7) is $27.145+1.768i$. Hence

$$e=\frac{16+1.5i+27.145+1.768i}{8}=5.393+0.409i,$$

or a refractive index of $2.324+0.088i$. The rejected root is $-1.393-0.034i$. The two terms $(\epsilon_i-e)/(\epsilon_i+2e)$ are $\pm(0.3733+0.0088i)$ and cancel. The field relative to $E_0$ is $0.6267-0.0088i$ in the solid and $1.3733+0.0088i$ in the void; their average is 1.

Equation (9) gives $3.105+0.067i$ for a void host and $6.711+0.601i$ for a solid host. Their separation is 67% of $|e|$.

For the ellipsometric signal, $F=7.820+1.024i$. With $c=0.342$ and $\sigma=0.883$, the prefactor is $2k_0dc\sigma=0.0300$, and the remaining fraction in (10) is $9.47-0.72i$. The imaginary part of $\delta\ln\rho$ is thus 0.284 rad, a first-order decrease of $\Delta$ by $16.27^\circ$. Matching the fields at both faces without expanding in $d$ gives $15.86^\circ$:

- smooth surface: $\Psi=10.68^\circ$, $\Delta=172.22^\circ$;
- rough surface: $\Psi=11.06^\circ$, $\Delta=156.36^\circ$.

Now suppose that the real 5 nm layer has another permittivity, but its $\Delta$ is analysed with (7) and the original $s$. The apparent thickness is the value that reproduces $\Delta$ in the full film calculation, at fixed wavelength and angle. It is 5.12 nm for a void-host layer and 4.51 nm for a solid-host layer. The spread is 12% of 5 nm, against 67% for the permittivity. The cause is the maximum of $F$: the real parts of $F$ are 8.056 and 7.052 for the two hosts, close to the Bruggeman value. The same flatness means that a good thickness from $\Delta$ does not establish the layer's permittivity.

## 8. How far the mean field can be trusted

A random network of bonds gives a direct comparison. In a uniform cubic lattice of bonds $g$, current $I$ injected at a site and removed far away sends $I/6$ through each adjoining bond. Adding the case of extraction at a neighbour gives $I/3$ through the connecting bond, so the conductance between neighbours is $3g$. The rest of the lattice contributes $2g$.

Replace that bond by $g_i$ when its original voltage is $V_0$. The missing current $(g-g_i)V_0$ acts on a total conductance $g_i+2g$. The new voltage is

$$V_i=V_0+\frac{g-g_i}{g_i+2g}V_0=\frac{3g}{g_i+2g}V_0,$$

which has the form of (1). Averaging gives (2). Periodic networks of $16^3$ sites, with half the bonds equal to $s$ and half equal to 1, were solved numerically by conjugate gradients. The mean of three samples is $5.390+0.409i$. The real part scatters by about 0.03 between samples of this size, and more samples or $32^3$ sites move the mean to between 5.41 and 5.43, so the agreement with (7) is within about 1%, not to the digits shown. This supports the averaging step for such a network at this contrast and filling. It tests neither metallic solids nor the spherical shape assumed for a continuous layer.

A continuous mixture of $8^3$ randomly assigned cubic grains is less conclusive. A finite-volume calculation averaged over four arrangements gives $4.324+0.264i$ with two cells per grain edge and $4.720+0.304i$ with four. The latter differs from (7) by 12.6% of $|e|$, while the standard deviation of its real part between arrangements is 0.105. The values still rise with refinement, so this difference contains an unresolved mesh error and is not a measurement of the mean-field error. The accuracy of (7) for such grains therefore remains open, and the agreement found in a network does not settle it.

Columns standing along the normal break isotropy. For a cylinder across the field, the boundary conditions replace (1) by $E_i=2eE_0/(\epsilon_i+e)$. Averaging at half filling gives

$$\frac{1}{s+e}+\frac{1}{1+e}=\frac1e .$$

Clearing denominators, $e(2e+s+1)=e^2+(s+1)e+s$, so $\epsilon_\parallel=\sqrt s=3.878+0.193i$. If the columns span the layer and are much narrower than $d$, the electric field along them is common to both phases, apart from small regions at their ends, so $\epsilon_\perp=(s+1)/2=8.000+0.750i$. These values give $F=10.246+1.295i$ and an apparent thickness of 6.47 nm. This is an idealized limit. In a 5 nm layer, columns much narrower than $d$ would be about a nanometre wide or less, where a bulk permittivity is doubtful; for wider columns the end regions are not small and this $\epsilon_\perp$ does not apply. Within the limit, columnar shape changes the inferred thickness more than the choice of host does. The opposite limit changes it in the other direction. For flat terraces much wider than $d$, though still small against the wavelength, the tangential field and the normal displacement are common to both phases, so $\epsilon_\parallel=(s+1)/2$ and $1/\epsilon_\perp=(1+1/s)/2$. Then $F=0$ and the first-order signal vanishes. For square columns in a checkerboard pattern with $s=15$, the electrostatic first-order estimate of the apparent thickness is 5.5 to 5.9 nm at width $d$ and 3.6 to 3.8 nm at width $4d$. Roughness that is much wider than it is high is therefore read too thin.

## 9. Use on a real surface

The 5 nm layer represents a distinctly rough surface; polished wafers are usually much smoother. Real roughness also has a density that varies with depth, and GaAs exposed to air carries an oxide. The following cases change one assumption at a time for the same 5 nm layer, again using $\Delta$ alone.

- **Solid fraction.** From (4), fractions of 0.4 and 0.6 give apparent thicknesses of 5.25 and 4.33 nm. Half filling is an assumption, not a consequence of roughness.
- **Oxide in the valleys.** Replacing the void by a material of rough permittivity 4.0 gives 3.80 nm. Among the cases in this list with a thickness read too small, this is the largest shift. An oxide cap above the ridges is not included.
- **Small-feature electronic structure.** For a feature radius $a=2.5$ nm and a rough reduced mass $\mu$ of 0.06 electron masses, the hard-wall energy $\hbar^2\pi^2/(2\mu a^2)$ is about 1 eV. This simple estimate assumes parabolic bands, which makes it too high at an energy comparable with the gap, and an isolated sphere, whereas surface features are joined to the wafer. It is large enough to make the bulk permittivity doubtful. A trial value $12+0.5i$ for the solid in the layer gives 5.22 nm; it is a sensitivity input, not a predicted confined permittivity.
- **Wafer temperature.** Using $16+2i$ for both substrate and layer as a rough hot-wafer trial gives 5.07 nm. This small shift belongs to the chosen change, thickness, wavelength and angle, and does not justify using cold optical constants in general. In particular, the error does not vanish with the layer: with the same change, even a smooth wafer would be assigned a nonzero thickness, which matters most when the true roughness is small.
- **Retardation.** The parameter $|s|(k_0a)^2$ is 0.0093, so the electrostatic treatment of a single feature is reasonable. The number gives the scale of the neglected terms, not their coefficient.

A layer only about one feature thick also strains the idea of a volume average, and that error has not been sized. For a graded profile, the first-order changes of successive thin slices add, so the product of $d$ and $F$ in (10) becomes $\int F(z)\,dz$. This integral is complex, whereas a single $\Delta$ is one real number. It therefore fixes only one real combination of the integral's real and imaginary parts, not thickness and composition separately.

In an implementation, use (7) for half filling and the passive root of (4) for other fractions; when $s$ and $v$ are real and positive, both roots of (4) are real and the positive one is meant. Keep the substrate temperature, oxide and fraction explicit in the fit. If $\Delta$ at one wavelength is the only datum, report the result as an equivalent Bruggeman thickness; a geometrical height requires independent evidence about the shape and filling of the layer.
